# Element chemical potentials and competing phases: choosing them by Gibbs minimisation: a program that tests the result

```python
"""
Result under test: at fixed temperature and pressure, the Gibbs minimum of an
ideal gas plus pure condensed phases is certified by element potentials lam:
  gas fraction x_j = exp(a_j.lam - g_j), with sum x_j = 1;
  condensed slack s_c = g_c - B_c.lam >= 0, amount m_c >= 0, m_c*s_c = 0.
Strictly positive slack forces absence; zero slack only permits presence.
Here a_j, B_c are atom counts (Al, O, C, H), g = G0/kT (+ ln(p/bar) for gas),
b is the feed in moles of atoms, N the moles of gas, tau the barrier weight.
The input energies are rough typical values, used as model parameters.
An independent primal minimisation uses neither lam nor the exponential law.
"""
import numpy as np
from scipy import constants
from scipy.linalg import null_space
from scipy.optimize import linprog, brentq
from scipy.special import logsumexp, xlogy

K_EV = constants.k / constants.e
T0, P0 = 500.0, 1.0                       # K, Torr
# atoms Al,O,C,H ; formation enthalpy (eV) ; formation entropy (meV/K)
DATA = {
    "H2": (0, 0, 0, 2, 0.0, 0.0), "O2": (0, 2, 0, 0, 0.0, 0.0),
    "H2O": (0, 1, 0, 2, -2.5, -0.46), "CH4": (0, 0, 1, 4, -0.77, -0.84),
    "CO": (0, 1, 1, 0, -1.1, 0.93), "CO2": (0, 2, 1, 0, -4.1, 0.03),
    "C2H6": (0, 0, 2, 6, -0.87, -1.8), "C2H4": (0, 0, 2, 4, 0.54, -0.55),
    "TMA": (1, 0, 3, 9, -0.8, -2.7),
    "Al": (1, 0, 0, 0, 0.0, 0.0), "C": (0, 0, 1, 0, 0.0, 0.0),
    "Al2O3": (2, 3, 0, 0, -17.0, -3.2),
    "Al4C3": (4, 0, 3, 0, -2.2, -0.4)}
DEHYDRATION_H, DEHYDRATION_S = 0.6, 1.5   # 2 AlOOH -> Al2O3 + H2O(g)
DATA["AlOOH"] = (1, 2, 0, 1,
                 (DATA["Al2O3"][4] + DATA["H2O"][4] - DEHYDRATION_H) / 2,
                 (DATA["Al2O3"][5] + DATA["H2O"][5] - DEHYDRATION_S) / 2)
GAS = ["H2", "O2", "H2O", "CH4", "CO", "CO2", "C2H6", "C2H4", "TMA"]
CON = ["Al", "C", "Al2O3", "AlOOH", "Al4C3"]


def reduced(names, T=T0, p=P0, shift={}):
    """Atom counts and dimensionless standard free energies."""
    comp = np.array([DATA[s][:4] for s in names], float)
    g = np.array([(DATA[s][4] - T * DATA[s][5] / 1000 + shift.get(s, 0.0))
                  / (K_EV * T)
                  + (np.log(p * constants.torr / constants.bar)
                     if s in GAS else 0.0) for s in names])
    return comp, g


def feed(water):
    return 2 * np.array(DATA["TMA"][:4], float) \
        + water * np.array(DATA["H2O"][:4], float)


def gibbs(n, g, n_gas):
    """Definition of G/kT; gases are listed first."""
    gas = n[:n_gas]
    return g @ n + xlogy(gas, gas / gas.sum()).sum()


def central_point(b, ag, gg, ac, gc, tau_end):
    """Damped Newton ascent of the dual barrier function."""
    lp = linprog(-b, A_ub=np.vstack([ag, ac]),
                 b_ub=np.concatenate([gg - np.log(len(gg)), gc]),
                 bounds=(None, None))
    assert lp.status == 0
    lam = lp.x - 1.0
    for tau in np.geomspace(1.0, tau_end, 14):
        for _ in range(300):
            logq = ag @ lam - gg
            logz = logsumexp(logq)
            x, room, s = np.exp(logq - logz), -logz, gc - ac @ lam
            mean = x @ ag
            grad = b / tau - mean / room - (1 / s) @ ac
            cov = (ag.T * x) @ ag - np.outer(mean, mean)
            hess = (np.outer(mean, mean) / room**2 + cov / room
                    + (ac.T / s**2) @ ac)
            d = np.linalg.solve(hess, grad)
            decrement = grad @ d
            t = 1.0
            while t > 1e-12:
                new = lam + t * d
                room1, s1 = -logsumexp(ag @ new - gg), gc - ac @ new
                if room1 > 0 and s1.min() > 0:
                    gain = (t * (b @ d) / tau + np.log(room1 / room)
                            + np.log(s1 / s).sum())
                    if decrement < 1e-3 or gain >= 1e-4 * t * decrement:
                        break
                t /= 2
            lam = lam + t * d
            if decrement < 1e-9:
                break
    logq = ag @ lam - gg
    logz = logsumexp(logq)
    return (lam, tau_end / -logz, np.exp(logq - logz),
            tau_end / (gc - ac @ lam))


def equilibrium(water, gas=GAS, con=CON, T=T0, p=P0, shift={}, n_el=4):
    """Barrier identification, Newton polish, then the certificate."""
    ag, gg = reduced(gas, T, p, shift)
    ac, gc = reduced(con, T, p, shift)
    ag, ac, b = ag[:, :n_el], ac[:, :n_el], feed(water)[:n_el]
    lam, N, x, m_all = central_point(b, ag, gg, ac, gc, 1e-5)
    on = m_all > gc - ac @ lam
    B, m, k = ac[on], m_all[on], int(on.sum())
    for _ in range(30):
        q = np.exp(ag @ lam - gg)
        J = np.zeros((n_el + 1 + k, n_el + 1 + k))
        J[:n_el, :n_el] = N * (ag.T * q) @ ag
        J[:n_el, n_el] = J[n_el, :n_el] = q @ ag
        J[:n_el, n_el + 1:] = B.T
        J[n_el + 1:, :n_el] = B
        rhs = np.concatenate([b - N * (q @ ag) - m @ B, [1 - q.sum()],
                              gc[on] - B @ lam])
        step = np.linalg.solve(J, rhs)
        lam = lam + step[:n_el]
        N = N + step[n_el]
        m = m + step[n_el + 1:]
    q = np.exp(ag @ lam - gg)
    m_full = np.zeros(len(con))
    m_full[on] = m
    n = np.concatenate([N * q, m_full])
    s = gc - ac @ lam
    assert N > 0 and np.all(m > 0) and np.all(s[~on] > 0)
    assert np.abs(n @ np.vstack([ag, ac]) - b).max() < 1e-8
    G = gibbs(n, np.concatenate([gg, gc]), len(gas))
    assert abs(G - b @ lam) < 1e-7        # primal value equals dual value
    every, g_every = reduced(CON, T, p, shift)
    slack = dict(zip(CON, g_every - every[:, :n_el] @ lam))
    return {"lam": lam, "N": N, "n": n, "G": G, "slack": slack,
            "amount": dict(zip(list(gas) + list(con), n)),
            "present": [c for c, f in zip(con, on) if f]}


ALL = GAS + CON
COMP, G0 = reduced(ALL)
NG = len(GAS)


def positive_state(b, others):
    """Feasible state: given minor amounts, remainder as free elements."""
    n = np.array(others, float)
    free = [ALL.index(s) for s in ("Al", "O2", "C", "H2")]
    n[free] = 0.0
    n[free] = (b - n @ COMP) / np.array([1, 2, 1, 2])
    assert n.min() > 0
    return n


def primal_minimum(b):
    """Direct minimisation of G over positive amounts (no potentials)."""
    n = positive_state(b, np.full(len(ALL), 0.02))
    for nu in np.geomspace(1.0, 1e-8, 25):
        def merit(v):
            return gibbs(v, G0, NG) - nu * np.log(v).sum()
        for _ in range(100):
            N = n[:NG].sum()
            mu = G0.copy()
            mu[:NG] += np.log(n[:NG] / N)
            r = n * mu - nu
            W = nu * np.eye(len(n))
            W[:NG, :NG] += np.diag(n[:NG]) - np.outer(n[:NG], n[:NG]) / N
            V = null_space(COMP.T * n)
            rv = V.T @ r
            u = -np.linalg.solve(V.T @ W @ V, rv)
            y, dec = V @ u, -(rv @ u)
            t = min(1.0, 0.95 / max(-y.min(), 1e-30))
            old = merit(n)
            while t > 1e-12 and merit(n * (1 + t * y)) > \
                    old - 1e-4 * t * dec + 1e-11:
                t /= 2
            n = n * (1 + t * y)
            if dec < 1e-6 * nu:
                break
    return n, gibbs(n, G0, NG)


# Full equilibria against direct minimisation
kT = K_EV * T0
cases = {w: equilibrium(w) for w in (1.0, 6.0, 15.0)}
worst_n = worst_G = 0.0
for w, res in cases.items():
    n_direct, G_direct = primal_minimum(feed(w))
    worst_n = max(worst_n, np.abs(n_direct - res["n"]).max())
    worst_G = max(worst_G, abs(G_direct - res["G"]))
assert worst_n < 1e-5 and worst_G < 1e-6
rich, lean, poor = cases[15.0], cases[6.0], cases[1.0]
assert rich["present"] == ["Al2O3"]
assert set(lean["present"]) == {"Al2O3", "C"}
assert set(poor["present"]) == {"Al2O3", "C", "Al4C3"}
# Gas plus three solids with four elements pins every potential
assert np.allclose(poor["lam"], equilibrium(1.5)["lam"], atol=1e-8)

# Gap identity and amount bound on random states far from equilibrium
rng = np.random.default_rng(3)
b = feed(15.0)
s_rich = np.array([rich["slack"][c] for c in CON])
for _ in range(20):
    n = positive_state(b, rng.uniform(0.001, 0.05, len(ALL)))
    x = n[:NG] / n[:NG].sum()
    logq = COMP[:NG] @ rich["lam"] - G0[:NG]
    formula = n[:NG].sum() * (x @ (np.log(x) - logq)) + n[NG:] @ s_rich
    gap = gibbs(n, G0, NG) - rich["G"]
    assert abs(gap - formula) < 1e-7 and gap > 0
    absent = s_rich > 1e-6
    assert np.all(n[NG:][absent] <= gap / s_rich[absent])

# Barrier gap, computed from the definition of G
tau_test = 1e-2
lc, Nc, xc, mc = central_point(b, COMP[:NG], G0[:NG], COMP[NG:], G0[NG:],
                               tau_test)
nc = np.concatenate([Nc * xc, mc])
central_gap = gibbs(nc, G0, NG) - b @ lc
assert np.abs(nc @ COMP - b).max() < 1e-7
assert abs(central_gap - (1 + len(CON)) * tau_test) < 1e-6

# Potentials and slack as derivatives of the directly minimised G
h = 0.01
fd = np.array([(primal_minimum(b + h * e)[1] - primal_minimum(b - h * e)[1])
               / (2 * h) for e in np.eye(4)])
fd_error = np.abs(fd - rich["lam"]).max()
assert fd_error < 1e-3
eps, ic = 0.001, ALL.index("Al4C3")
forced = (primal_minimum(b - eps * COMP[ic])[1] + eps * G0[ic]
          - primal_minimum(b)[1]) / eps
assert abs(forced / rich["slack"]["Al4C3"] - 1) < 1e-3

# Graphite boundary: omit graphite and find the zero of its slack
NO_C = [c for c in CON if c != "C"]


def threshold(**kw):
    return brentq(lambda w: equilibrium(w, con=NO_C, **kw)["slack"]["C"],
                  3.2, 100.0, xtol=1e-8)


w_star = threshold()
edge = equilibrium(w_star, con=NO_C)
assert abs(edge["slack"]["C"]) < 1e-6
i_c = ALL.index("C")
below = primal_minimum(feed(w_star - 0.5))[0][i_c]
above = primal_minimum(feed(w_star + 0.5))[0][i_c]
assert below > 1e-3 and above < 1e-4

# A trial without oxides makes both oxides supersaturated, one survives
trial = equilibrium(15.0, con=["Al", "C", "Al4C3"])
assert trial["slack"]["AlOOH"] < 0 and trial["slack"]["Al2O3"] < 0
assert rich["slack"]["AlOOH"] > 0

# Pure ligand exchange: valence is conserved, one potential is a gauge
LG, LC = ["H2O", "CH4", "TMA"], ["Al2O3", "AlOOH", "Al4C3"]
valence = np.array([3, -2, -4, 1])
exchange_comp = reduced(LG + LC)[0]
exchange_rank = np.linalg.matrix_rank(exchange_comp)
assert exchange_rank == 3 and np.all(exchange_comp @ valence == 0)
assert np.array(DATA["C"][:4]) @ valence != 0
assert np.array(DATA["Al"][:4]) @ valence != 0
frozen = equilibrium(6.0, gas=LG, con=LC, n_el=3)
fa = frozen["amount"]
assert abs(fa["CH4"] - 6) < 1e-7 and abs(fa["Al2O3"] - 1) < 1e-7
assert abs(fa["H2O"] - 3) < 1e-7
supersat = -equilibrium(6.0, con=NO_C)["slack"]["C"] * kT

# Sizes of neglected effects, from rough estimates
dcp = 0.25e-3                             # eV/K, CH4 -> C + 2 H2
cp_shift = -dcp * ((T0 - 298.15) - T0 * np.log(T0 / 298.15))
virial = -2e-4                            # m3/mol, water vapour
nonideal = abs(virial) * P0 * constants.torr / (constants.R * T0)
gamma, thickness, density, molar = 1.0, 1e-9, 3000.0, 0.102
film = gamma * molar / (density * constants.N_A * thickness) / constants.e
thin = equilibrium(15.0, shift={"Al2O3": film})

print(f"T = {T0:.0f} K, p = {P0:.1f} Torr, kT = {kT:.5f} eV")
print("feed: 2 mol TMA + w mol H2O; stoichiometric w = 3")
print("inputs: name, H (eV), S (meV/K), G at T (eV)")
for s in ALL:
    H, S = DATA[s][4:]
    print(f" {s:6s} {H:8.3f} {S:7.3f} {H - T0 * S / 1000:9.4f}")
for w, res in cases.items():
    a = res["amount"]
    print(f"w = {w:.0f} mol: present {', '.join(res['present'])}")
    print(" gas mol: " + ", ".join(f"{s} {a[s]:.4f}" for s in
                                   ("H2", "H2O", "CH4", "CO", "CO2")))
    print(" solid mol: " + ", ".join(f"{c} {a[c]:.4f}" for c in CON))
    print(" slack eV: " + ", ".join(f"{c} {abs(res['slack'][c]*kT):.4f}"
                                   for c in CON))
    print(" lam Al,O,C,H eV: " + ", ".join(f"{v*kT:.4f}"
                                          for v in res["lam"]))
print(f"direct check: max amount error {worst_n:.1e} mol")
print(f"direct check: max G/kT error {worst_G:.1e} mol")
print(f"barrier tau {tau_test:.2f} mol, gap/kT {central_gap:.6f} mol")
print(f"finite-difference error in lam: {fd_error:.1e} kT")
print(f"forced Al4C3 cost: {forced*kT:.4f} eV per formula")
print(f"graphite vanishes at w = {w_star:.3f} mol ({w_star/3:.3f} x stoich.)")
print(f"graphite at w*-0.5, w*+0.5: {below:.4f}, {above:.1e} mol")
print(f"oxide-free trial, w=15: present {', '.join(trial['present'])}")
print(f" slack Al2O3 {trial['slack']['Al2O3']*kT:.3f},"
      f" AlOOH {trial['slack']['AlOOH']*kT:.3f} eV")
print(f"exchange only, w=6: rank {exchange_rank}, Al2O3 {fa['Al2O3']:.4f},"
      f" CH4 {fa['CH4']:.4f}, H2O {fa['H2O']:.4f} mol")
print(f" slack AlOOH {frozen['slack']['AlOOH']*kT:.4f},"
      f" Al4C3 {frozen['slack']['Al4C3']*kT:.4f} eV")
print(f"graphite omitted, w=6: supersaturation {supersat:.4f} eV per C")
print(f"w* at 450 K, 550 K: {threshold(T=450.0):.2f},"
      f" {threshold(T=550.0):.2f} mol")
print(f"w* at 10 Torr: {threshold(p=10.0):.2f} mol")
for s in ("CH4", "H2O", "CO2"):
    lo, hi = (threshold(shift={s: d}) for d in (-0.05, 0.05))
    print(f"w* for {s} energy -0.05, +0.05 eV: {lo:.2f}, {hi:.2f} mol")
print(f"heat capacity (rough {dcp*1000:.2f} meV/K): CH4 shift"
      f" {cp_shift:.4f} eV, w* {threshold(shift={'CH4': cp_shift}):.2f} mol")
print(f"disordered carbon +0.1 eV (rough): w*"
      f" {threshold(shift={'C': 0.1}):.2f} mol")
print(f"gas nonideality |B|p/RT (B rough {virial*1e6:.0f} cm3/mol):"
      f" {nonideal:.1e}")
print(f"film 1 nm, rough 1 J/m2, 3 g/cm3: +{film:.3f} eV per Al2O3")
print(f" w=15: present {', '.join(thin['present'])}, AlOOH slack"
      f" {thin['slack']['AlOOH']*kT:.4f} eV")
print("verified")
```

Output:

```
T = 500 K, p = 1.0 Torr, kT = 0.04309 eV
feed: 2 mol TMA + w mol H2O; stoichiometric w = 3
inputs: name, H (eV), S (meV/K), G at T (eV)
 H2        0.000   0.000    0.0000
 O2        0.000   0.000    0.0000
 H2O      -2.500  -0.460   -2.2700
 CH4      -0.770  -0.840   -0.3500
 CO       -1.100   0.930   -1.5650
 CO2      -4.100   0.030   -4.1150
 C2H6     -0.870  -1.800    0.0300
 C2H4      0.540  -0.550    0.8150
 TMA      -0.800  -2.700    0.5500
 Al        0.000   0.000    0.0000
 C         0.000   0.000    0.0000
 Al2O3   -17.000  -3.200  -15.4000
 AlOOH   -10.050  -2.580   -8.7600
 Al4C3    -2.200  -0.400   -2.0000
w = 1 mol: present C, Al2O3, Al4C3
 gas mol: H2 2.2953, H2O 0.0000, CH4 3.8523, CO 0.0000, CO2 0.0000
 solid mol: Al 0.0000, C 1.1477, Al2O3 0.3333, AlOOH 0.0000, Al4C3 0.3333
 slack eV: Al 0.5000, C 0.0000, Al2O3 0.0000, AlOOH 1.5038, Al4C3 0.0000
 lam Al,O,C,H eV: -0.5000, -4.8000, 0.0000, -0.1638
w = 6 mol: present C, Al2O3
 gas mol: H2 3.2986, H2O 2.5160, CH4 4.5927, CO 0.0005, CO2 0.2418
 solid mol: Al 0.0000, C 1.1650, Al2O3 1.0000, AlOOH 0.0000, Al4C3 0.0000
 slack eV: Al 4.2775, C 0.0000, Al2O3 0.0000, AlOOH 0.2487, Al4C3 15.1100
 lam Al,O,C,H eV: -4.2775, -2.2817, 0.0000, -0.1679
w = 15 mol: present Al2O3
 gas mol: H2 5.6608, H2O 9.1703, CH4 4.5845, CO 0.0013, CO2 1.4142
 solid mol: Al 0.0000, C 0.0000, Al2O3 1.0000, AlOOH 0.0000, Al4C3 0.0000
 slack eV: Al 4.3262, C 0.0177, Al2O3 0.0000, AlOOH 0.2353, Al4C3 15.3578
 lam Al,O,C,H eV: -4.3262, -2.2492, -0.0177, -0.1707
direct check: max amount error 4.1e-08 mol
direct check: max G/kT error 7.7e-08 mol
barrier tau 0.01 mol, gap/kT 0.060000 mol
finite-difference error in lam: 5.2e-07 kT
forced Al4C3 cost: 15.3580 eV per formula
graphite vanishes at w = 10.484 mol (3.495 x stoich.)
graphite at w*-0.5, w*+0.5: 0.1542, 1.8e-07 mol
oxide-free trial, w=15: present Al4C3
 slack Al2O3 -7.736, AlOOH -3.637 eV
exchange only, w=6: rank 3, Al2O3 1.0000, CH4 6.0000, H2O 3.0000 mol
 slack AlOOH 0.2413, Al4C3 15.1427 eV
graphite omitted, w=6: supersaturation 0.0357 eV per C
w* at 450 K, 550 K: 7.67, 13.77 mol
w* at 10 Torr: 6.61 mol
w* for CH4 energy -0.05, +0.05 eV: 6.19, 19.54 mol
w* for H2O energy -0.05, +0.05 eV: 25.17, 6.38 mol
w* for CO2 energy -0.05, +0.05 eV: 7.81, 15.54 mol
heat capacity (rough 0.25 meV/K): CH4 shift 0.0142 eV, w* 12.48 mol
disordered carbon +0.1 eV (rough): w* 3.75 mol
gas nonideality |B|p/RT (B rough -200 cm3/mol): 6.4e-06
film 1 nm, rough 1 J/m2, 3 g/cm3: +0.352 eV per Al2O3
 w=15: present Al2O3, AlOOH slack 0.0591 eV
verified
```
